# Thermal Angle Noise of a Read Sensor: Equipartition and First Correction: a program that tests the result

```python
# Result under test: the thermal rms in-plane angle of a rigid magnetic layer is
#     phi_rms = sqrt( kT / (Ms V B) )
# Ms: magnetization, V: volume, B: in-plane stiffness field (tesla), defined by
# energy curvature = Ms V B; T: temperature. B_out: out-of-plane stiffness field.
# alpha: Gilbert damping, gamma: gyromagnetic ratio, a_j: spin-torque field.
# The program also sizes effects that this formula leaves out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov

k_B, hbar, e_charge, mu0 = const.k, const.hbar, const.e, const.mu_0
gamma = const.physical_constants['electron gyromag. ratio'][0]

# Inputs: the layer, then rough typical values for a tunnelling read sensor
side, thick = 30e-9, 4e-9
Ms, B, T = 1e6, 0.1, 300.0
alpha, band = 0.01, 2e9
RA, bias, efficiency = 0.5e-12, 0.1, 0.5
swing = np.radians(10.0)
A_ex, heating, modulation = 15e-12, 50.0, 0.5

V = side**2 * thick
moment = Ms * V
kT = k_B * T
var_eq = kT / (moment * B)
rms_eq = np.sqrt(var_eq)


def demag_z(L, t):
    """Demagnetizing factor normal to an L x L x t prism, from face charges."""
    x, w = np.polynomial.legendre.leggauss(80)
    psi = (x + 1) * np.pi / 8
    w_psi = w * np.pi / 8
    total = 0.0
    for angle, weight in zip(psi, w_psi):
        c, s = np.cos(angle), np.sin(angle)
        rho = (x + 1) * L / (2 * c)
        f = (L - rho * c) * (L - rho * s) * (1 - rho / np.hypot(rho, t))
        total += weight * np.sum(w * f) * L / (2 * c)
    return 4 * total / (np.pi * L**2 * t)


assert abs(demag_z(1.0, 1.0) - 1 / 3) < 1e-6
Nz = demag_z(side, thick)
Nx = (1 - Nz) / 2
B_shape = mu0 * Ms * (Nz - Nx)
B_out = B + B_shape
var_out = kT / (moment * B_out)

# Boltzmann average over the full sphere, bias-field energy plus shape energy
a = moment * B / kT
phi = np.linspace(-np.pi, np.pi, 1601)[:, None]
lat = np.linspace(-np.pi / 2, np.pi / 2, 1201)[None, :]
weight = np.exp(a * (np.cos(lat) * np.cos(phi) - 1)
                - 0.5 * moment * B_shape / kT * np.sin(lat)**2) * np.cos(lat)
var_sphere = np.sum(weight * phi**2) / np.sum(weight)
var_lat = np.sum(weight * lat**2) / np.sum(weight)
assert abs(var_sphere / var_eq - 1) < 0.01
assert abs(var_sphere / var_eq - (1 + 1 / (2 * a) + var_out / 2)) < 1e-3
assert abs(var_lat / var_out - 1) < 0.02

# Planar uniaxial anisotropy with the same curvature, one well only
well = np.linspace(-np.pi / 2, np.pi / 2, 4001)
w_uni = np.exp(-0.5 * a * np.sin(well)**2)
var_uni = np.sum(w_uni * well**2) / np.sum(w_uni)
# next-order terms are several times 1/a^2, about 1e-3
assert abs(var_uni / var_eq - (1 + 2 / a)) < 3e-3


def drift_and_diffusion(damping, torque=0.0):
    """Linearized motion of (in-plane, out-of-plane) angle and its noise."""
    g = gamma / (1 + damping**2)
    drift = g * np.array([[-damping * B + torque, -B_out],
                          [B, -damping * B_out + torque]])
    return drift, damping * g * kT / moment


def spectrum(f, damping):
    """One-sided spectral density of the in-plane angle, rad^2/Hz."""
    drift, diff = drift_and_diffusion(damping)
    response = np.linalg.inv(2j * np.pi * f * np.eye(2) - drift)
    return 4 * diff * np.sum(np.abs(response[0])**2)


f_res = gamma * np.sqrt(B * B_out) / (2 * np.pi)
edges = np.array([0, 0.9, 1, 1.1, 2, 10, 100, 1000]) * f_res
for damping in (alpha, 2 * alpha):
    area = sum(quad(spectrum, lo, hi, args=(damping,), epsabs=0,
                    epsrel=1e-7, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))
    assert abs(area / var_eq - 1) < 1e-3
    S0_formula = 4 * damping * kT / (gamma * moment * B**2)
    assert abs(spectrum(0.0, damping) / S0_formula - 1) < 1e-8
scan = np.linspace(0.8, 1.2, 2001) * f_res
f_peak = scan[np.argmax([spectrum(f, alpha) for f in scan])]
assert abs(f_peak / f_res - 1) < 0.01
S0 = spectrum(0.0, alpha)
var_band = quad(spectrum, 0, band, args=(alpha,), epsabs=0, epsrel=1e-8)[0]

# Spin torque: covariance equation against the weak-damping factor
J = bias / RA
a_j = hbar * efficiency * J / (2 * e_charge * Ms * thick)
B_mean = (B + B_out) / 2
along = np.sin(swing)
drift, diff = drift_and_diffusion(alpha, a_j * along)
assert np.all(np.linalg.eigvals(drift).real < 0)
var_torque = solve_continuous_lyapunov(drift, -2 * diff * np.eye(2))[0, 0]
torque_factor = 1 / (1 - a_j * along / (alpha * B_mean))
assert abs(var_torque / var_eq / torque_factor - 1) < 0.01
threshold = alpha * B_mean / a_j


def cross(u, v):
    return np.array([u[1] * v[2] - u[2] * v[1],
                     u[2] * v[0] - u[0] * v[2],
                     u[0] * v[1] - u[1] * v[0]])


# Nonlinear stochastic motion, cold start. Groups: no current, reference
# perpendicular to the layer moment, reference tilted by the signal swing.
rng = np.random.default_rng(7)
copies, dt, steps, settle = 2000, 1.5e-12, 5500, 2500
n_all = 3 * copies
torque_vec = np.zeros((3, n_all))
torque_vec[1, copies:2 * copies] = a_j
torque_vec[0, 2 * copies:] = a_j * np.sin(swing)
torque_vec[1, 2 * copies:] = a_j * np.cos(swing)
noise_std = np.sqrt(2 * alpha * kT / (gamma * moment * dt))
g_eff = gamma / (1 + alpha**2)


def velocity(m, noise):
    field = noise.copy()
    field[0] += B
    field[2] -= B_shape * m[2]
    return -g_eff * cross(m, field + cross(m, alpha * field - torque_vec))


m = np.zeros((3, n_all))
m[0] = 1.0
sum1, sum2, samples = np.zeros(3), np.zeros(3), 0
for step in range(steps):
    noise = noise_std * rng.standard_normal((3, n_all))
    v1 = velocity(m, noise)
    v2 = velocity(m + dt * v1, noise)
    m = m + 0.5 * dt * (v1 + v2)
    m /= np.sqrt(np.sum(m * m, axis=0))
    if step >= settle and step % 5 == 0:
        ang = np.arctan2(m[1], m[0]).reshape(3, copies)
        sum1 += ang.mean(axis=1)
        sum2 += (ang**2).mean(axis=1)
        samples += 1
var_sim = sum2 / samples - (sum1 / samples)**2
# sampling error is 1 to 2 percent; the torque case adds nonlinear shifts
assert abs(var_sim[0] / var_sphere - 1) < 0.06
assert abs(var_sim[1] / var_sphere - 1) < 0.07
assert abs(var_sim[2] / var_torque - 1) < 0.10
assert var_sim[2] > 1.15 * var_sim[1]

# Quantum factor: sum over oscillator levels against x coth x
x_q = hbar * 2 * np.pi * f_res / (2 * kT)
levels = np.arange(int(45 / (2 * x_q)))
pop = np.exp(-2 * x_q * levels)
energy_ratio = np.sum(pop * (levels + 0.5) * 2 * x_q) / np.sum(pop)
quantum = x_q / np.tanh(x_q)
assert abs(energy_ratio - quantum) < 1e-9

# Stiffness varying across the layer, B(1 + modulation cos(2 pi x/side)),
# with exchange and free edges: variance of the layer-averaged angle


def averaged_variance_ratio(cells):
    h = side / cells
    x = (np.arange(cells) + 0.5) * h
    lap = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    stiff = np.diag(B * (1 + modulation * np.cos(2 * np.pi * x / side)))
    stiff += 2 * A_ex / Ms * lap / h**2
    return B * np.mean(np.linalg.solve(stiff, np.ones(cells)))


ratio_coarse = averaged_variance_ratio(100)
ratio_fine = averaged_variance_ratio(200)
B_ex = 2 * A_ex / Ms * (2 * np.pi / side)**2
ratio_pert = 1 / (1 - modulation**2 * B / (2 * (B + B_ex)))
assert abs(ratio_fine - ratio_coarse) < 1e-4
assert abs((ratio_fine - 1) / (ratio_pert - 1) - 1) < 0.05

rms_hot = np.sqrt(k_B * (T + heating) / (moment * B))


def deg(variance):
    return np.degrees(np.sqrt(variance))


print(f"layer side, thickness: {side*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"magnetization: {Ms:.1e} A/m; stiffness field: {B:.2f} T")
print(f"temperature: {T:.0f} K")
print(f"volume: {V*1e27:.0f} nm^3")
print(f"magnetic moment: {moment:.3e} A m^2")
print(f"thermal energy kT: {kT:.4e} J")
print(f"stiffness energy Ms V B: {moment*B:.4e} J")
print(f"ratio Ms V B / kT: {a:.2f}")
print(f"angle variance, equipartition: {var_eq:.6f} rad^2")
print(f"rms angle, equipartition: {rms_eq:.4f} rad")
print(f"rms angle, equipartition: {np.degrees(rms_eq):.3f} deg")
print(f"rms angle, sphere quadrature: {deg(var_sphere):.3f} deg")
print(f"variance excess, bias field: {100*(var_sphere/var_eq-1):.2f} %")
print(f"rms angle, uniaxial well: {deg(var_uni):.3f} deg")
print(f"variance excess, uniaxial: {100*(var_uni/var_eq-1):.2f} %")
print(f"demagnetizing factors Nz, Nx: {Nz:.4f}, {Nx:.4f}")
print(f"out-of-plane stiffness field: {B_out:.4f} T")
print(f"rms out-of-plane angle: {deg(var_out):.3f} deg")
print(f"damping: {alpha:.3f}; read bandwidth: {band/1e9:.1f} GHz")
print(f"resonance frequency: {f_res/1e9:.3f} GHz")
print(f"low-frequency density S(0): {S0:.3e} rad^2/Hz")
print(f"rms angle inside read bandwidth: {deg(var_band):.3f} deg")
print(f"share of variance in bandwidth: {100*var_band/var_eq:.3f} %")
print(f"flat-spectrum in-band estimate: {deg(S0*band):.3f} deg")
print(f"resistance-area product: {RA*1e12:.2f} ohm um^2")
print(f"bias: {bias*1e3:.0f} mV; torque efficiency: {efficiency:.2f}")
print(f"current density: {J/1e4:.2e} A/cm^2")
print(f"spin-torque field: {a_j*1e3:.3f} mT")
print(f"damping field alpha(B+B_out)/2: {alpha*B_mean*1e3:.3f} mT")
print(f"signal rotation: {np.degrees(swing):.0f} deg")
print(f"variance factor from torque: {var_torque/var_eq:.3f}")
print(f"weak-damping torque factor: {torque_factor:.3f}")
print(f"rms angle with torque, linear: {deg(var_torque):.3f} deg")
print(f"instability threshold of m0.p: {threshold:.3f}")
print(f"simulated rms, no current: {deg(var_sim[0]):.2f} deg")
print(f"simulated rms, perpendicular: {deg(var_sim[1]):.2f} deg")
print(f"simulated rms, tilted: {deg(var_sim[2]):.2f} deg")
print(f"quantum variance excess, undamped mode: {quantum-1:.2e} (fraction)")
print(f"exchange stiffness: {A_ex*1e12:.0f} pJ/m")
print(f"stiffness modulation: {100*modulation:.0f} %")
print(f"exchange field of that modulation: {B_ex:.3f} T")
print(f"variance excess, modulation: {100*(ratio_fine-1):.3f} %")
print(f"mesh shift, 100 to 200 cells: {100*(ratio_fine-ratio_coarse):.1e} %")
print(f"self-heating: {heating:.0f} K")
print(f"rms angle with self-heating: {np.degrees(rms_hot):.3f} deg")
print("tests ok")
```

Printed output:

```
layer side, thickness: 30, 4 nm
magnetization: 1.0e+06 A/m; stiffness field: 0.10 T
temperature: 300 K
volume: 3600 nm^3
magnetic moment: 3.600e-18 A m^2
thermal energy kT: 4.1419e-21 J
stiffness energy Ms V B: 3.6000e-19 J
ratio Ms V B / kT: 86.92
angle variance, equipartition: 0.011505 rad^2
rms angle, equipartition: 0.1073 rad
rms angle, equipartition: 6.146 deg
rms angle, sphere quadrature: 6.166 deg
variance excess, bias field: 0.65 %
rms angle, uniaxial well: 6.220 deg
variance excess, uniaxial: 2.43 %
demagnetizing factors Nz, Nx: 0.7636, 0.1182
out-of-plane stiffness field: 0.9110 T
rms out-of-plane angle: 2.036 deg
damping: 0.010; read bandwidth: 2.0 GHz
resonance frequency: 8.459 GHz
low-frequency density S(0): 2.614e-14 rad^2/Hz
rms angle inside read bandwidth: 0.423 deg
share of variance in bandwidth: 0.473 %
flat-spectrum in-band estimate: 0.414 deg
resistance-area product: 0.50 ohm um^2
bias: 100 mV; torque efficiency: 0.50
current density: 2.00e+07 A/cm^2
spin-torque field: 8.228 mT
damping field alpha(B+B_out)/2: 5.055 mT
signal rotation: 10 deg
variance factor from torque: 1.394
weak-damping torque factor: 1.394
rms angle with torque, linear: 7.256 deg
instability threshold of m0.p: 0.614
simulated rms, no current: 6.22 deg
simulated rms, perpendicular: 6.22 deg
simulated rms, tilted: 7.23 deg
quantum variance excess, undamped mode: 1.53e-07 (fraction)
exchange stiffness: 15 pJ/m
stiffness modulation: 50 %
exchange field of that modulation: 1.316 T
variance excess, modulation: 0.891 %
mesh shift, 100 to 200 cells: -2.1e-04 %
self-heating: 50 K
rms angle with self-heating: 6.638 deg
tests ok
```
